# Does grey attenuation change the Landsberg–Petela bound?

## Question

A converter at $T_0=$ 350 K faces sunlight, modelled as blackbody radiation at $T_s=$ 5772 K and concentrated so that it fills the whole hemisphere above the converter. Waste heat goes to a sink that is also at $T_0$. The Landsberg–Petela bound on the work per unit of arriving radiant energy is

$$\eta_{LP}=1-\frac43\,\frac{T_0}{T_s}+\frac13\left(\frac{T_0}{T_s}\right)^4 .$$

Now I put a grey filter in front, which removes a fraction $\delta$ of the photons at every frequency and in every direction. I count only the energy that arrives behind the filter. My guess is that the energy flux and the entropy flux both shrink by the factor $1-\delta$, so that the term $-\tfrac43 T_0/T_s$ stays as it is. Is that right? If not, where does the derivation use the full blackbody intensity, and how much does the bound change for an assumed loss of $\delta=$ 0.1?

## Answer

The guess fails for the entropy. Energy is proportional to the number of photons in a mode, but entropy is not. To first order in $\delta$ the bound falls by

$$\frac{\delta}{3}\left(t-t^4\right),\qquad t=\frac{T_0}{T_s},$$

which is 0.202 percentage points in your case.

### Where the assumption enters

Take steady state, with all fluxes per unit area, over the hemisphere and both polarizations. Radiation brings in energy $E_{in}$ and entropy $S_{in}$, and the converter emits $E_{out}$ and $S_{out}$. It delivers work $W$ and passes heat $Q$ to the sink:

$$E_{in}=E_{out}+W+Q,\qquad S_{in}+S_{gen}=S_{out}+\frac{Q}{T_0},\qquad S_{gen}\ge 0 .$$

Eliminating $Q$ gives

$$W=(E_{in}-T_0S_{in})-(E_{out}-T_0S_{out})-T_0S_{gen}.$$

A mode with a thermal (geometric) photon-number distribution of mean $f$ has the entropy

$$s(f)=k\left[(1+f)\ln(1+f)-f\ln f\right].$$

For the emitted light, $h\nu f-T_0\,s(f)$ is smallest where $h\nu=kT_0\ln[(1+f)/f]$, which is the Planck occupation at $T_0$. Summed over the modes, this minimum is $-\tfrac13\sigma T_0^4$. Therefore

$$W\le E_{in}-T_0S_{in}+\tfrac13\sigma T_0^4 .$$

Nothing so far requires the incoming light to be blackbody radiation. That assumption enters in the next step, where one inserts $E_{in}=\sigma T_s^4$ and $S_{in}=\tfrac43\sigma T_s^3$. Dividing by $E_{in}$ then gives $\eta_{LP}$.

### What the filter does to the entropy

I treat the filter as linear and set its own thermal emission to zero. The generating function of the thermal photon distribution is $1/[1+f(1-z)]$. Removing each photon independently with probability $\delta$ replaces $1-z$ by $(1-\delta)(1-z)$. The distribution therefore stays thermal, with mean $(1-\delta)f$, and $s$ still applies.

Let $x=h\nu/kT_s$ and $f=1/(e^x-1)$. The derivatives needed are

$$s'(f)=k\ln\frac{1+f}{f}=kx,\qquad s''(f)=-\frac{k}{f(1+f)} .$$

Since $f/(1+f)=e^{-x}$, the entropy of a filtered mode is

$$s\big((1-\delta)f\big)=s(f)-\delta\,kxf-\frac{\delta^2}{2}\,k\,e^{-x}+O(\delta^3).$$

To sum over modes, weight with $x^2\,dx$. The energy integral is $\int_0^\infty x^3/(e^x-1)\,dx=\pi^4/15$, and the second-order term needs $\int_0^\infty x^2e^{-x}dx=2$. Measured in units of $\sigma T_s^3$, the entropy flux becomes

$$\frac{S_{in}}{\sigma T_s^3}=\frac43-\delta-\frac{15}{\pi^4}\,\delta^2+O(\delta^3),\qquad E_{in}=(1-\delta)\,\sigma T_s^4 .$$

Your guess would have put $-\tfrac43\delta$ in place of $-\delta$. The first energy removed takes away entropy at the marginal rate $1/T_s$ per unit energy, while the beam carries $\tfrac43/T_s$ on average. What remains is richer in entropy per unit energy:

$$\frac{T_sS_{in}}{E_{in}}=\frac43+\frac{\delta}{3}+\left(\frac13-\frac{15}{\pi^4}\right)\delta^2+O(\delta^3).$$

### The corrected bound

The emission term also changes, because the same $\tfrac13\sigma T_0^4$ is now divided by a smaller $E_{in}$. Together,

$$\boxed{\;\eta(\delta)=\eta_{LP}-\frac{\delta}{3}\left(t-t^4\right)+O(\delta^2)\;}$$

With unchanged entropy per unit energy, only the emission term would have moved, and the bound would have risen. The entropy term reverses that sign, since $t>t^4$ for $T_0<T_s$.

The work itself gives a useful check. To first order its bound drops by

$$\Delta W=\delta\,\sigma T_s^4\left(1-\frac{T_0}{T_s}\right).$$

The first energy lost in the filter thus costs its Carnot fraction of work. This fraction exceeds $\eta_{LP}$, so the ratio of work to arriving energy must fall.

### Size in your case

Here $t=$ 0.0606, and the unfiltered bound is 91.92 percent. The table compares the first-order drop with the drop found by integrating $s((1-\delta)f)$ numerically, without expanding in $\delta$. All three losses are assumed values.

| Loss $\delta$ | First-order drop (percentage points) | Full drop (percentage points) | Bound after filter (percent) |
|---:|---:|---:|---:|
| 0.05 | 0.101 | 0.104 | 91.81 |
| 0.1 | 0.202 | 0.214 | 91.70 |
| 0.2 | 0.404 | 0.455 | 91.46 |

For $\delta=$ 0.1 the bound moves from 91.92 to 91.70 percent. The first-order formula supplies 94.5 percent of that drop. In all three rows it falls short of the full drop, and adding the second-order term

$$-\delta^2\left[\left(\frac13-\frac{15}{\pi^4}\right)t-\frac{t^4}{3}\right]$$

to $\eta(\delta)$ brings the drop for $\delta=$ 0.1 to 0.213 percentage points.

Keep the two losses apart. Per unit of energy *arriving behind* the filter, the bound falls by the small amounts in the table. Per unit of energy *in front of* the filter, the bound on the work falls from 91.92 to 82.53 percent for $\delta=$ 0.1, because the removed energy is then counted as well.